# Magnetoresistance from Spin Accumulation on a Nonmagnetic Island: test program

```python
# Result under test: a nonmagnetic island between two identical ferromagnetic
# tunnel contacts, with sequential tunneling and no spin relaxation, has
#     TMR = (R_AP - R_P) / R_P = P^2 / (1 - P^2).
# P: polarization of the tunnel conductance of a contact.
# gamma: dwell time on the island divided by its spin relaxation time.
# delta: (G_left - G_right) / (G_left + G_right), contact asymmetry.
# AP and P as subscripts: antiparallel and parallel magnetizations.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, fsolve
from scipy.special import expit


# ---------- golden-rule rate from exact diagonalization ----------
def decay_rate(coupling, spacing, band_width=4.0):
    """Decay rate of a level at zero energy coupled to a discrete band."""
    count = int(round(band_width / spacing))
    band = (np.arange(count) - count / 2 + 0.5) * spacing
    hamiltonian = np.diag(np.concatenate(([0.0], band)))
    hamiltonian[0, 1:] = coupling
    hamiltonian[1:, 0] = coupling
    energies, vectors = np.linalg.eigh(hamiltonian)
    weights = vectors[0] ** 2
    early, late = 20.0, 80.0
    survival = [abs(np.sum(weights * np.exp(-1j * energies * t))) ** 2
                for t in (early, late)]
    return np.log(survival[0] / survival[1]) / (late - early)


coupling = 0.004
spacing_major, spacing_minor = 0.005, 0.010
rate_major = decay_rate(coupling, spacing_major)
rate_minor = decay_rate(coupling, spacing_minor)
golden_major = 2 * np.pi * coupling**2 / spacing_major
golden_minor = 2 * np.pi * coupling**2 / spacing_minor
# Finite band width and discrete levels limit the agreement to about a percent.
assert abs(rate_major / golden_major - 1) < 0.02
assert abs(rate_minor / golden_minor - 1) < 0.02
rate_polarization = (rate_major - rate_minor) / (rate_major + rate_minor)
dos_polarization = ((1 / spacing_major - 1 / spacing_minor)
                    / (1 / spacing_major + 1 / spacing_minor))
assert abs(rate_polarization - dos_polarization) < 0.01


# ---------- many-body rate equation for one orbital ----------
def orbital_current(left, right, f_left, f_right, flip=0.0, double=True):
    """Current from the left; states: empty, up, down, doubly occupied."""
    size = 4 if double else 3
    transfer = np.zeros((size, size))

    def add(start, end, rate):
        transfer[end, start] += rate
        transfer[start, start] -= rate

    for spin in (0, 1):
        rate_in = left[spin] * f_left + right[spin] * f_right
        rate_out = left[spin] * (1 - f_left) + right[spin] * (1 - f_right)
        add(0, 1 + spin, rate_in)
        add(1 + spin, 0, rate_out)
        if double:
            add(2 - spin, 3, rate_in)
            add(3, 2 - spin, rate_out)
    add(1, 2, flip)
    add(2, 1, flip)
    transfer[-1] = 1.0
    source = np.zeros(size)
    source[-1] = 1.0
    prob = np.linalg.solve(transfer, source)
    current = 0.0
    for spin in (0, 1):
        can_enter = prob[0] + (prob[2 - spin] if double else 0.0)
        occupied = prob[1 + spin] + (prob[3] if double else 0.0)
        current += left[spin] * (f_left * can_enter
                                 - (1 - f_left) * occupied)
    return current


def rate_tmr(pol, gamma=0.0, delta=0.0, double=True, saturated=False):
    """TMR from summed orbital currents; mean one-contact rate is one."""
    spin_factor = np.array([1 + pol, 1 - pol])
    left = (1 + delta) * spin_factor
    right_parallel = (1 - delta) * spin_factor
    right_anti = right_parallel[::-1]
    if saturated:
        occupations = [(1.0, 0.0)]
    else:
        levels = np.linspace(-12, 12, 81)
        occupations = [(expit(1.5 - e), expit(-1.5 - e)) for e in levels]
    # Equal flip rates 1/(2 tau_s), and dwell time 1/2, give flip = gamma.
    totals = [sum(orbital_current(left, right, fl, fr, gamma, double)
                  for fl, fr in occupations)
              for right in (right_parallel, right_anti)]
    return totals[0] / totals[1] - 1


for pol in (0.0, 0.2, 0.4, 0.7, 0.9):
    ideal = pol**2 / (1 - pol**2)
    assert abs(rate_tmr(pol) - ideal) < 1e-9
    for gamma in (0.3, 2.0, 1e4):
        relaxed = pol**2 / (1 + gamma - pol**2)
        assert abs(rate_tmr(pol, gamma=gamma) - relaxed) < 1e-8
    for delta in (0.3, -0.8):
        unequal = ideal * (1 - delta**2)
        assert abs(rate_tmr(pol, delta=delta) - unequal) < 1e-9
    blocked = rate_tmr(pol, double=False, saturated=True)
    assert abs(blocked - 4 * ideal / 3) < 1e-9

# ---------- example inputs: rough values for a degenerate InP layer ----------
polarization = 0.40
bias = 0.010                 # eV, total electrochemical difference
temperature = 77.0           # K
density_cm3 = 5e18           # electrons per cm^3
mass_ratio = 0.08            # conduction mass over free-electron mass
thickness = 100.0            # nm
contact_ra = 30.0            # ohm um^2, one contact, both spins
area_um2 = 1.0
spin_time = 50e-12           # s
mobility = 2000.0            # cm^2/Vs
gap = 1.4                    # eV
oxide_thickness = 1.2        # nm
oxide_permittivity = 9.0
inp_permittivity = 12.5
schottky_height = 0.5        # eV
skin_density_cm3 = 5e19

charge = const.e
boltzmann = const.k / const.e                         # eV/K
kinetic = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # eV nm^2
density = density_cm3 * 1e-21                         # nm^-3
k_fermi = (3 * np.pi**2 * density) ** (1 / 3)
fermi_energy = kinetic * k_fermi**2 / mass_ratio
dos_prefactor = (1 / mass_ratio * kinetic) ** -1.5 / (4 * np.pi**2)

# Quadrature in q = sqrt(energy) removes the band-edge square root.
q_grid = np.linspace(0, np.sqrt(1.3), 4001)
energy_grid = q_grid**2
dos_weight = 2 * dos_prefactor * q_grid**2 * (q_grid[1] - q_grid[0])


def spin_density(mu, kt, shift=0.0):
    return np.sum(dos_weight * expit((mu - shift - energy_grid) / kt))


def equilibrium(temp):
    """Chemical potential and thermal density of states per spin."""
    kt = boltzmann * temp
    mu = brentq(lambda m: 2 * spin_density(m, kt) - density, -0.3, 0.5,
                xtol=1e-14)
    occ = expit((mu - energy_grid) / kt)
    return mu, np.sum(dos_weight * occ * (1 - occ)) / kt


def band_transport(temp, drive, pol, antiparallel):
    """Current and spin splitting with a real band and neutrality."""
    kt = boltzmann * temp
    mu0, thermal_dos = equilibrium(temp)
    scale = thermal_dos * drive
    left = np.array([1 + pol, 1 - pol])
    right = left[::-1] if antiparallel else left

    def lead_and_island(x):
        shift = x[2] * drive
        n_left = spin_density(mu0 + drive / 2, kt, shift)
        n_right = spin_density(mu0 - drive / 2, kt, shift)
        n_spin = np.array([spin_density(mu0 + x[s] * drive, kt, shift)
                           for s in (0, 1)])
        return n_left, n_right, n_spin

    def residual(x):
        n_left, n_right, n_spin = lead_and_island(x)
        balance = left * (n_left - n_spin) + right * (n_right - n_spin)
        return np.append(balance, n_spin.sum() - density) / scale

    solution = fsolve(residual, [0.05, -0.03, 0.01], xtol=1e-11)
    assert np.max(np.abs(residual(solution))) < 1e-7
    n_left, _, n_spin = lead_and_island(solution)
    current = np.sum(left * (n_left - n_spin)) / scale
    return current, (solution[0] - solution[1]) * drive


def band_tmr(temp, drive, pol):
    parallel, _ = band_transport(temp, drive, pol, False)
    anti, _ = band_transport(temp, drive, pol, True)
    return parallel / anti - 1


small = 1e-4
for temp in (77.0, 300.0):
    for pol in (0.4, 0.8):
        assert abs(band_tmr(temp, small, pol) - pol**2 / (1 - pol**2)) < 1e-4
        _, split_anti = band_transport(temp, small, pol, True)
        _, split_parallel = band_transport(temp, small, pol, False)
        assert abs(split_anti / small - pol) < 1e-4
        assert abs(split_parallel / small) < 1e-5

# ---------- example results ----------
ideal_tmr = polarization**2 / (1 - polarization**2)
julliere_tmr = 2 * ideal_tmr
res_parallel = 2 * contact_ra / area_um2
res_anti = res_parallel * (1 + ideal_tmr)
splitting = polarization * bias
_, dos_use = equilibrium(temperature)
_, dos_room = equilibrium(300.0)
dos_zero = 3 * density / (4 * fermi_energy)
assert abs(dos_prefactor * np.sqrt(fermi_energy) / dos_zero - 1) < 1e-10
accumulated = dos_use * splitting * 1e21
conductance_nm2 = 1 / (contact_ra * 1e6)              # S/nm^2
dwell = charge * dos_use * thickness / conductance_nm2
gamma = dwell / spin_time
relaxed_tmr = polarization**2 / (1 + gamma - polarization**2)
relaxed_splitting = splitting / (1 + gamma)

# ---------- sizes of neglected effects ----------
conductivity = density_cm3 * charge * mobility        # S/cm
island_ra = thickness * 1e-7 / conductivity * 1e8     # ohm um^2
major_ra = 2 * contact_ra / (1 + polarization)
minor_ra = 2 * contact_ra / (1 - polarization)
series_parallel = (1 / (2 * major_ra + 2 * island_ra)
                   + 1 / (2 * minor_ra + 2 * island_ra))
series_anti = 2 / (major_ra + minor_ra + 2 * island_ra)
series_tmr = series_parallel / series_anti - 1
diffusion = mobility * density / (2 * dos_use)        # cm^2/s
spin_length = np.sqrt(diffusion * spin_time) * 1e7    # nm
bias_tmr = band_tmr(temperature, bias, polarization)
room_tmr = band_tmr(300.0, bias, polarization)
alpha = (1 - mass_ratio) ** 2 / gap
nonparabolic_factor = np.sqrt(1 + 4 * alpha * fermi_energy)
capacitance = (2 * const.epsilon_0 * oxide_permittivity * area_um2 * 1e-12
               / (oxide_thickness * 1e-9))
charging = charge / (2 * capacitance)                 # eV
level_spacing = 1 / (dos_use * thickness * area_um2 * 1e6)
interference = charge**2 / const.h * res_parallel
oxide_field = bias / 2 / (oxide_thickness * 1e-7) / 1e6


def schottky(doping_cm3):
    """Rough depletion width in nm and WKB transmission.

    The band bending is set equal to the barrier height. This omits the
    Fermi energy of the degenerate layer, which makes the width too small
    and the transmission several times too low for a uniformly doped layer.
    """
    width = np.sqrt(2 * inp_permittivity * const.epsilon_0 * schottky_height
                    / (charge * doping_cm3 * 1e6)) * 1e9
    wave = np.sqrt(schottky_height * mass_ratio / kinetic)
    exponent = quad(lambda x: 2 * wave * (1 - x / width), 0, width)[0]
    return width, np.exp(-exponent)


bulk_width, bulk_transmission = schottky(density_cm3)
skin_width, skin_transmission = schottky(skin_density_cm3)

print(f"Golden-rule check, computed/formula rate: {rate_major/golden_major:.4f}")
print(f"TMR at P=0.4 from many-body rates: {100*rate_tmr(0.4):.3f} %")
print(f"Same, double occupation forbidden, large bias: "
      f"{100*rate_tmr(0.4, double=False, saturated=True):.3f} %")
print("INPUTS (rough or chosen)")
print(f"Polarization P: {polarization:.2f}")
print(f"Bias: {bias:.3f} eV per electron")
print(f"Temperature: {temperature:.0f} K")
print(f"Electron density: {density_cm3:.1e} cm^-3")
print(f"Mass ratio: {mass_ratio:.2f}")
print(f"Island thickness: {thickness:.0f} nm")
print(f"Contact resistance-area product: {contact_ra:.0f} ohm um^2")
print(f"Area: {area_um2:.1f} um^2")
print(f"Spin relaxation time: {spin_time*1e12:.0f} ps")
print(f"Mobility: {mobility:.0f} cm^2/Vs")
print(f"Band gap: {gap:.1f} eV")
print(f"Oxide thickness: {oxide_thickness:.1f} nm")
print(f"Relative permittivity, oxide: {oxide_permittivity:.1f}")
print(f"Relative permittivity, InP: {inp_permittivity:.1f}")
print(f"Schottky barrier height: {schottky_height:.2f} eV")
print(f"Doping of contact skin: {skin_density_cm3:.1e} cm^-3")
print("RESULTS")
print(f"Ideal TMR: {100*ideal_tmr:.2f} %")
print(f"Julliere TMR, one junction: {100*julliere_tmr:.2f} %")
print(f"Parallel resistance: {res_parallel:.2f} ohm")
print(f"Antiparallel resistance: {res_anti:.2f} ohm")
print(f"Ideal spin splitting: {splitting:.5f} eV")
print(f"Accumulated spin density n_up-n_down: {accumulated:.3e} cm^-3")
print(f"Fermi energy: {fermi_energy:.4f} eV")
print(f"States per spin, 0 K: {dos_zero:.5f} eV^-1 nm^-3")
print(f"States per spin, 77 K: {dos_use:.5f} eV^-1 nm^-3")
print(f"States per spin, 300 K: {dos_room:.5f} eV^-1 nm^-3")
print(f"Dwell time: {dwell*1e12:.2f} ps")
print("NEGLECTED EFFECTS")
print(f"Dwell/spin relaxation time gamma: {gamma:.4f}")
print(f"TMR with spin relaxation: {100*relaxed_tmr:.2f} %")
print(f"Splitting with spin relaxation: {relaxed_splitting:.5f} eV")
print(f"Island resistance-area product: {island_ra:.3f} ohm um^2")
print(f"TMR with island resistance only: {100*series_tmr:.2f} %")
print(f"Spin diffusion length: {spin_length:.0f} nm")
print(f"TMR at full bias, 77 K, real band: {100*bias_tmr:.4f} %")
print(f"TMR at full bias, 300 K, real band: {100*room_tmr:.4f} %")
print(f"Dwell-time factor from nonparabolicity: {nonparabolic_factor:.3f}")
print(f"Thermal energy: {boltzmann*temperature:.5f} eV")
print(f"Charging energy: {charging:.2e} eV")
print(f"Level spacing per spin: {level_spacing:.2e} eV")
print(f"Interference scale (e^2/h)/G_P: {interference:.5f}")
print(f"Oxide field from bias: {oxide_field:.4f} MV/cm")
print(f"Depletion width, bulk doping, Fermi energy omitted: {bulk_width:.2f} nm")
print(f"Schottky transmission, bulk doping, Fermi energy omitted: {bulk_transmission:.2e}")
print(f"Depletion width, doped skin, Fermi energy omitted: {skin_width:.2f} nm")
print(f"Schottky transmission, doped skin, Fermi energy omitted: {skin_transmission:.2e}")
print("finished without a failed check")
```

Printed output:

```
Golden-rule check, computed/formula rate: 1.0033
TMR at P=0.4 from many-body rates: 19.048 %
Same, double occupation forbidden, large bias: 25.397 %
INPUTS (rough or chosen)
Polarization P: 0.40
Bias: 0.010 eV per electron
Temperature: 77 K
Electron density: 5.0e+18 cm^-3
Mass ratio: 0.08
Island thickness: 100 nm
Contact resistance-area product: 30 ohm um^2
Area: 1.0 um^2
Spin relaxation time: 50 ps
Mobility: 2000 cm^2/Vs
Band gap: 1.4 eV
Oxide thickness: 1.2 nm
Relative permittivity, oxide: 9.0
Relative permittivity, InP: 12.5
Schottky barrier height: 0.50 eV
Doping of contact skin: 5.0e+19 cm^-3
RESULTS
Ideal TMR: 19.05 %
Julliere TMR, one junction: 38.10 %
Parallel resistance: 60.00 ohm
Antiparallel resistance: 71.43 ohm
Ideal spin splitting: 0.00400 eV
Accumulated spin density n_up-n_down: 1.123e+17 cm^-3
Fermi energy: 0.1333 eV
States per spin, 0 K: 0.02814 eV^-1 nm^-3
States per spin, 77 K: 0.02808 eV^-1 nm^-3
States per spin, 300 K: 0.02711 eV^-1 nm^-3
Dwell time: 13.50 ps
NEGLECTED EFFECTS
Dwell/spin relaxation time gamma: 0.2699
TMR with spin relaxation: 14.42 %
Splitting with spin relaxation: 0.00315 eV
Island resistance-area product: 0.624 ohm um^2
TMR with island resistance only: 18.66 %
Spin diffusion length: 944 nm
TMR at full bias, 77 K, real band: 19.0476 %
TMR at full bias, 300 K, real band: 19.0476 %
Dwell-time factor from nonparabolicity: 1.150
Thermal energy: 0.00664 eV
Charging energy: 6.03e-07 eV
Level spacing per spin: 3.56e-07 eV
Interference scale (e^2/h)/G_P: 0.00232
Oxide field from bias: 0.0417 MV/cm
Depletion width, bulk doping, Fermi energy omitted: 11.75 nm
Schottky transmission, bulk doping, Fermi energy omitted: 5.88e-06
Depletion width, doped skin, Fermi energy omitted: 3.72 nm
Schottky transmission, doped skin, Fermi energy omitted: 2.22e-02
finished without a failed check
```
